# How does the voltage drop along a gold chain that screens itself?

**Question.** I am modelling a chain of 6 gold atoms between two flat, parallel electrodes. Without the chain, the potential between the electrodes is a linear ramp. With the chain in place, its electrons rearrange and screen the field, but the chain is thin: I describe its cross section by $\exp(-r^2/2\sigma^2)$, with an assumed width $\sigma$ of 1.5 Å. If the electrons respond with a Thomas-Fermi length $\lambda$, what is the potential along the axis? When does it stay close to the ramp, and when does it drop at the contacts?

---

**Answer.** Every Fourier component of the ramp is divided by its own factor $1+f_n$. The derivation below finds $f_n$, takes the thick and thin limits, and then puts in numbers for your chain.

## Premises and conventions

SI units are used, and $e>0$.

1. The electrodes are infinite equipotential planes at $z=0$ and $z=L$, at potentials $+V/2$ and $-V/2$. The wire runs along $z$ from one plane to the other, and $r$ is the distance from its axis.
2. $\Phi(r,z)$ is the change of the electrostatic potential caused by the bias. The permittivity is $\varepsilon_0$ everywhere, so the wire enters through its induced charge.
3. The electrons of the wire have one electrochemical potential, midway between those of the electrodes. Their density of states per volume and energy is $D\,g(r)$, with $g(r)=e^{-r^2/2\sigma^2}$ and with $D$ constant over the energies involved.
4. The response at each $z$ is governed by the potential on the axis, $\varphi(z)=\Phi(0,z)$.

A potential $\varphi$ lowers the electron energy by $e\varphi$. At fixed electrochemical potential it therefore adds $D\,g\,e\varphi$ electrons per volume, and the induced charge density is

$$\rho(r,z)=-e^2D\,g(r)\,\varphi(z)=-\frac{\varepsilon_0}{\lambda^2}\,g(r)\,\varphi(z),\qquad \lambda^2=\frac{\varepsilon_0}{e^2D}.$$

Poisson's equation $\nabla^2\Phi=-\rho/\varepsilon_0$ becomes

$$\nabla^2\Phi=\frac{1}{\lambda^2}\,g(r)\,\varphi(z).\tag{1}$$

## Step 1: separate the ramp and project on sines

Without the wire the potential is

$$\varphi_0(z)=V\left(\frac12-\frac zL\right).$$

Write $\Phi=\varphi_0+u$. Since $\varphi_0''=0$, $u$ obeys (1) with the same right-hand side. It vanishes on both planes and tends to zero as $r\to\infty$.

For $m=1,2,\dots$ let $k=m\pi/L$, and define the sine coefficients

$$u_m(r)=\frac2L\int_0^L u(r,z)\sin(kz)\,dz,$$

and likewise $\varphi_m$ and $\varphi_{0,m}$. Multiply (1) by $(2/L)\sin(kz)$ and integrate over $z$. Two integrations by parts turn $\partial_z^2u$ into $-k^2u_m$: the boundary terms vanish because both $\sin(kz)$ and $u$ are zero on the planes. Hence

$$u_m''+\frac1r u_m'-k^2u_m=\frac{\varphi_m}{\lambda^2}\,g(r).\tag{2}$$

The coefficients of the ramp follow from one integration by parts:

$$\varphi_{0,m}=\frac{2V}{L}\int_0^L\left(\frac12-\frac zL\right)\sin(kz)\,dz=\frac{V}{m\pi}\left[1+(-1)^m\right].\tag{3}$$

They vanish for odd $m$. For $m=2n$ they equal $V/(\pi n)$.

## Step 2: solve the radial equation

Consider a Gaussian that spreads with a parameter $t\ge0$, which has the dimension of an area:

$$G(r,t)=\frac{\sigma^2}{\sigma^2+2t}\exp\left[-\frac{r^2}{2(\sigma^2+2t)}\right].$$

Differentiation shows that $\partial_tG=G''+G'/r$, where primes denote derivatives with respect to $r$, and $G(r,0)=g(r)$. Now define

$$w(r)=\int_0^\infty e^{-k^2t}\,G(r,t)\,dt.$$

Applying the operator of (2) gives

$$w''+\frac1rw'-k^2w=\int_0^\infty\frac{\partial}{\partial t}\left[e^{-k^2t}G(r,t)\right]dt=-g(r).$$

So $u_m=-(\varphi_m/\lambda^2)\,w$ solves (2). It is regular on the axis. It also vanishes at large $r$, because $G\le1$ tends to zero there while $e^{-k^2t}$ keeps the integral finite. Any other solution differs from it by a combination of $I_0(kr)$ and $K_0(kr)$. The first grows at large $r$ and the second diverges on the axis, so neither is admitted.

On the axis,

$$w(0)=\int_0^\infty\frac{\sigma^2e^{-k^2t}}{\sigma^2+2t}\,dt.$$

Let $\xi=k^2\sigma^2/2$ and substitute $s=\xi+k^2t$. Then $dt=ds/k^2$ and $\sigma^2+2t=2s/k^2$, so that

$$w(0)=\frac{\sigma^2}{2}\,e^{\xi}\int_\xi^\infty\frac{e^{-s}}{s}\,ds=\frac{\sigma^2}{2}\,e^{\xi}E_1(\xi).\tag{4}$$

The last integral is the definition of the exponential integral $E_1$.

## Step 3: close the equation on the axis

By definition $\varphi_m=\varphi_{0,m}+u_m(0)$. With (4) this reads

$$\varphi_m=\varphi_{0,m}-\frac{\sigma^2}{2\lambda^2}\,e^\xi E_1(\xi)\,\varphi_m .$$

The factor multiplying $\varphi_m$ on the right, apart from its minus sign, is positive. We may therefore divide by one plus that factor. For odd $m$ the ramp has no component, so $\varphi_m=0$. The even values $m=2n$ remain, with $k_n=2\pi n/L$:

$$\boxed{\;\varphi_{2n}=\frac{V}{\pi n}\,\frac1{1+f_n},\qquad f_n=\frac{\sigma^2}{2\lambda^2}\,e^{\xi_n}E_1(\xi_n),\qquad \xi_n=\frac12\left(\frac{2\pi n\sigma}{L}\right)^2\;}\tag{5}$$

The factor 2 in $k_n$ thus comes from the antisymmetry of the ramp about the midpoint. In real space,

$$\varphi(z)=\varphi_0(z)-\frac V\pi\sum_{n=1}^\infty\frac{f_n}{1+f_n}\,\frac{\sin(2\pi nz/L)}{n}.\tag{6}$$

## Step 4: two bounds on the screening factor

Shifting the integration variable in $E_1$ by $\xi$ gives

$$F(\xi)\equiv e^\xi E_1(\xi)=\int_0^\infty\frac{e^{-s}}{\xi+s}\,ds.$$

The integrand is positive and falls as $\xi$ grows. So $F$ is positive and decreasing, and $f_n$ decreases with $n$: long waves are screened most. Moreover,

$$\frac1\xi-F(\xi)=\int_0^\infty\frac{s\,e^{-s}}{\xi(\xi+s)}\,ds,\qquad\text{hence}\qquad 0<\frac1\xi-F(\xi)<\frac1{\xi^2}.\tag{7}$$

The upper bound follows from replacing $\xi+s$ by $\xi$ and using $\int_0^\infty se^{-s}ds=1$.

Put $f_n^\infty=1/(k_n\lambda)^2$, which is the value of $f_n$ when $F(\xi_n)$ is replaced by $1/\xi_n$. Multiplying (7) by $\sigma^2/2\lambda^2$ gives

$$0<f_n^\infty-f_n<\frac{2}{k_n^4\lambda^2\sigma^2}.\tag{8}$$

The first inequality also shows that $f_n$ falls at least as fast as $1/n^2$, so the series (6) converges absolutely.

## Step 5: the thick wire

Let $\sigma\to\infty$ at fixed $L$ and $\lambda$. By (8), $f_n\to f_n^\infty$, and the components become

$$\frac{V}{\pi n}\,\frac{k_n^2\lambda^2}{1+k_n^2\lambda^2}.\tag{9}$$

These are the sine coefficients of

$$P(z)=\frac V2\,\frac{\sinh[(L/2-z)/\lambda]}{\sinh(L/2\lambda)}.\tag{10}$$

To see this, note that $P''=P/\lambda^2$, $P(0)=V/2$ and $P(L)=-V/2$. Let $b=\int_0^LP\sin(k_nz)\,dz$. Two integrations by parts give

$$\frac b{\lambda^2}=\int_0^LP''\sin(k_nz)\,dz=-k_n\left[P(L)-P(0)\right]-k_n^2b=k_nV-k_n^2b .$$

Solving for $b$ and multiplying by $2/L$ reproduces (9). The coefficients with odd $m$ vanish because $P$ is odd about the midpoint.

The whole profile converges, not just each component. Since

$$0<\frac1{1+f_n}-\frac1{1+f_n^\infty}\le f_n^\infty-f_n,$$

the bound (8) gives, for every $z$,

$$|\varphi(z)-P(z)|\le\frac{2V}{\pi\lambda^2\sigma^2}\left(\frac L{2\pi}\right)^4\sum_{n=1}^\infty\frac1{n^5},\tag{11}$$

and the right-hand side vanishes as $\sigma\to\infty$.

Measured from the midpoint, with $y=L/2-z$, the profile is proportional to $\sinh(y/\lambda)$. In the half of the wire next to the positive electrode, (10) can be written

$$P(z)=\frac V2\,e^{-z/\lambda}\,\frac{1-e^{-(L-2z)/\lambda}}{1-e^{-L/\lambda}}\le\frac V2\,e^{-z/\lambda}.$$

If $\lambda\ll L$, the voltage thus drops within a few $\lambda$ of each contact and the middle is flat. If instead $\lambda\gg L$, both hyperbolic sines reduce to their arguments and (10) returns the ramp. A thick wire alone therefore does not ensure a drop at the contacts.

## Step 6: the thin wire

Now let $\sigma\to0$ at fixed $L$ and $\lambda$. The small-argument form $E_1(\xi)=-\gamma-\ln\xi+O(\xi)$, with Euler's constant $\gamma$, gives

$$f_1\simeq\frac{\sigma^2}{\lambda^2}\left[\ln\frac{L}{\sqrt2\,\pi\sigma}-\frac\gamma2\right],\tag{12}$$

which tends to zero because $\sigma^2\ln\sigma$ does. All other $f_n$ are smaller than $f_1$. From (6),

$$|\varphi(z)-\varphi_0(z)|\le\frac V\pi\sum_{n=1}^\infty\frac{f_n}n .$$

Each term tends to zero and stays below $L^2/(4\pi^2\lambda^2n^3)$, whose sum converges. By dominated convergence the sum tends to zero, so the profile approaches the ramp uniformly.

A criterion at finite $\sigma$ follows from Parseval's theorem. Because $f_n/(1+f_n)\le f_1/(1+f_1)$,

$$\frac{\left[\int_0^L(\varphi-\varphi_0)^2dz\right]^{1/2}}{\left[\int_0^L\varphi_0^2\,dz\right]^{1/2}}\le\frac{f_1}{1+f_1}.\tag{13}$$

The profile is nearly linear, in the root-mean-square sense, if $f_1\ll1$. According to (12), a small $\sigma/L$ does not ensure this: $\lambda^2/\sigma^2$ must also be large compared with the bracket in (12), which grows logarithmically with $L$.

## Your chain of 6 gold atoms

The remaining parameters are assumptions of the model, so the result belongs to the model chain:

- an assumed atomic spacing $d$ of 2.5 Å, with each end atom also assumed to lie one spacing from its electrode plane, so that $L=7d$, or 17.5 Å;
- an assumed Thomas-Fermi length $\lambda$ of 0.6 Å.

The bias is 100 mV. For the longest wave, (5) gives

$$\xi_1=0.145,\qquad \frac{\sigma^2}{2\lambda^2}=3.12,\qquad f_1=5.40.$$

This component of the ramp is divided by 6.40. Since $f_1$ exceeds 1, the chain does not meet the criterion for a nearly linear profile. The thick-wire formula would give $f_1^\infty=21.5$ instead, so the chain screens the longest wave less than a thick wire with the same $\lambda$.

For the potentials at the atoms it helps to subtract the thick-wire series from (5), which leaves a rapidly converging sum:

$$\varphi(z)=P(z)+\frac V\pi\sum_{n=1}^{\infty}\left[\frac1{1+f_n}-\frac1{1+f_n^\infty}\right]\frac{\sin(2\pi nz/L)}n .$$

By (8), and because $\sum_{n>M}n^{-5}<1/(4M^4)$, stopping after $M$ terms leaves an error of at most

$$\frac{V}{2\pi\lambda^2\sigma^2M^4}\left(\frac L{2\pi}\right)^4 .$$

For $M=50$ this is 1.9 × 10⁻⁴ mV. The sum gives:

| Atom | Ramp $\varphi_0$ (mV) | Chain $\varphi$ (mV) | Thick wire $P$ (mV) |
|---|---|---|---|
| 1 | 35.7 | 5.22 | 0.775 |
| 2 | 21.4 | 2.31 | 0.0120 |
| 3 | 7.14 | 0.711 | 1.83 × 10⁻⁴ |

Atoms 6, 5 and 4 have the same values as atoms 1, 2 and 3, with the opposite sign.

Between the two end atoms the potential falls by $2\varphi(d)$, which is 10.4 mV. The ramp would give 71.4 mV over the same distance. The remaining 89.6 mV, more than half of the bias, falls in the two gaps between the electrodes and the end atoms. **With these parameters the model chain drops most of its voltage at the contacts, while its interior keeps a larger potential difference than a thick wire with the same screening length would.**